The s Fraction of a Dangling Hybrid on Threefold Silicon

A model that represents each defect in a low-k film by a single orbital needs that orbital and its energy for every silicon atom that has lost one of its four bonds. The practical decision is whether all such atoms may share one dangling orbital with one fixed energy, or whether the energy has to follow the local bond angle. For a hybrid directed by the bonds, with fixed atomic orbital energies, the answer depends on how strongly its silicon s character changes with that angle, since the s level lies several electronvolts below the p level. For a silicon whose three back bonds enclose equal angles θ, the s fraction is

f = (1 + 2 cos θ)/(1 − cos θ),  90° < θ ≤ 120°.

Here θ is the angle between two back bonds, not the angle between a bond and the dangling lobe. The formula describes hybrids that point along the bonds. It does not by itself give the composition of an energy eigenstate, a difference that is sized below.

**Setting**

The silicon valence space has one s and three p orbitals, real and orthonormal. Let n₁, n₂, n₃ be unit vectors from silicon to its neighbours, so that nᵢ·nⱼ = cos θ for each pair. A p orbital along nᵢ is the combination of p_x, p_y and p_z with the components of nᵢ as coefficients. Two such orbitals therefore have the overlap nᵢ·nⱼ.

Three unit vectors cannot enclose equal angles above 120°, because

|n₁ + n₂ + n₃|² = 3 + 6 cos θ ≥ 0,

which requires cos θ ≥ −1/2. Equality means that the three vectors sum to zero, so they lie in a plane.

**First derivation: orthogonality of the bonds**

Write each bond hybrid as

hᵢ = sᵢ |s⟩ + pᵢ |p along nᵢ⟩,  sᵢ² + pᵢ² = 1.

The s and p orbitals are orthogonal, so the overlap of two hybrids has one s term and one p term:

⟨hᵢ|hⱼ⟩ = sᵢsⱼ + pᵢpⱼ cos θ = 0.

Take θ different from 90°. Then no pᵢ can vanish. If p₁ = 0, then s₁ = ±1, and orthogonality to h₂ and h₃ forces s₂ = s₃ = 0. The overlap of h₂ and h₃ would then be p₂p₃ cos θ, with p₂ and p₃ of magnitude one, which is not zero.

We may therefore divide by pᵢpⱼ and define tᵢ = sᵢ/pᵢ:

t₁t₂ = t₁t₃ = t₂t₃ = −cos θ.

Multiplying the three products gives

(t₁t₂t₃)² = (−cos θ)³.

The left side cannot be negative, so cos θ cannot be positive. Three real orthogonal hybrids along the bonds do not exist for θ < 90°. For θ > 90° no tᵢ is zero, and t₁t₂ = t₁t₃ gives t₂ = t₃. The other equalities give t₁ = t₂ as well. Equal angles thus force equal hybrids; their equivalence did not have to be assumed.

Let a = sᵢ² be the s fraction of one bond hybrid. Since tᵢ² = a/(1 − a),

a/(1 − a) = −cos θ
a = −cos θ + a cos θ
a(1 − cos θ) = −cos θ
a = −cos θ/(1 − cos θ).

The dangling hybrid d is the normalized orbital orthogonal to all three bonds. Together the four hybrids form an orthonormal basis of the four-dimensional space. The squared projections of the normalized s orbital on this basis add up to one:

3a + f = 1.

Hence

f = 1 + 3 cos θ/(1 − cos θ)
  = (1 − cos θ + 3 cos θ)/(1 − cos θ)
  = (1 + 2 cos θ)/(1 − cos θ).

At the tetrahedral angle cos θ = −1/3, and f = (1/3)/(4/3) = 1/4, the same share as in each bond. At θ = 120° the numerator vanishes. The three bonds then hold one third of the s orbital each, and nothing is left for the dangling one.

The lower end needs more care. As θ falls to 90° the bonds become pure p and f tends to 1. At 90° itself, however, the orthogonality conditions are tᵢtⱼ = 0, and one hybrid may keep any amount of s character while the other two have none. The value f = 1 then belongs to the symmetric limit, not to every solution.

**Second derivation: counting the p orbitals**

The same result follows without the overlap of any two bonds being written down. Now assume from the start that a threefold rotation about an axis z turns the three hybrids into one another. They then share one p fraction, P = 1 − a. Choose the direction of z so that the bonds point to negative z or lie in the plane, and let β be the angle between a bond and +z. The bond directions are

nᵢ = (sin β cos φᵢ, sin β sin φᵢ, cos β),

with the φᵢ spaced by 120°.

The rotation maps the space of the three bonds onto itself, and therefore also the single orbital d orthogonal to it. A real normalized orbital can return only as +d or −d. Three rotations restore it, so the sign must be +. An orbital unchanged by the rotation has no p_x or p_y part. Thus d contains s and p_z alone, and its p_z fraction is 1 − f.

The four hybrids form a complete orthonormal set, so the squared projections of each atomic p orbital on them also sum to one. For p_x the dangling orbital contributes nothing:

P sin²β (cos²φ₁ + cos²φ₂ + cos²φ₃) = 1.

The sum of the three squared cosines is 3/2, because cos²φ = (1 + cos 2φ)/2 and the three values of cos 2φᵢ add to zero. Therefore

P = 2/(3 sin²β).

For p_z both bonds and dangling orbital contribute:

3P cos²β + (1 − f) = 1.

The f on the left is the p_z share that the dangling orbital lacks, and it equals the share taken by the bonds:

f = 3P cos²β = 2 cos²β/sin²β = 2 cot²β.

This gives the formula a direct meaning. When the atom is pyramidal, the bonds need some p_z to point out of the plane. The dangling orbital gives up that amount of p_z and, being normalized, receives the same amount of s in return. In the planar atom the bonds need no p_z, so the dangling orbital is pure p_z.

It remains to replace β by θ. The scalar product of two bond directions is

cos θ = cos²β + sin²β cos 120°
      = cos²β − (1 − cos²β)/2
      = (3 cos²β − 1)/2,

so that

cos²β = (1 + 2 cos θ)/3,  sin²β = 2(1 − cos θ)/3.

Insertion in f = 2 cos²β/sin²β gives

f = 2 · (1 + 2 cos θ)/3 · 3/[2(1 − cos θ)] = (1 + 2 cos θ)/(1 − cos θ).

If silicon stands a height h above the plane of its neighbours and the bond length is D, then |cos β| = h/D and

f = 2h²/(D² − h²).

Close to the plane the s fraction grows as the square of the height. It grows linearly in the angle, however. With ε = 120° − θ in radians, cos θ ≈ −1/2 + (√3/2)ε, so cos²β ≈ ε/√3 and f ≈ 2ε/√3. The two statements agree because ε itself is proportional to h².

**What each derivation assumes**

Both need real orthonormal s and p orbitals, no d orbitals, and hybrids directed exactly along the bonds. Both use the completeness of four hybrids in a four-orbital space. They differ in the rest.

The first assumes only the three angles and the orthogonality of the bonds. It proves that the hybrids are equivalent, shows why none exist below 90°, and exposes the ambiguity at 90°. The second assumes the equivalence. At 90° it therefore selects the symmetric solution with f = 1, and below 90° it signals failure through f > 1. In return it shows where the s character comes from.

The first route also extends to unequal angles. If all three angles are obtuse, tᵢtⱼ = −cos θᵢⱼ, and

t₁² = (t₁t₂)(t₁t₃)/(t₂t₃) = −cos θ₁₂ cos θ₁₃/cos θ₂₃,

with the other two obtained by permuting the labels. Since sᵢ² = tᵢ²/(1 + tᵢ²), the dangling fraction is

f = 1 − Σᵢ tᵢ²/(1 + tᵢ²).

The second route, as written here, needs the rotation. For unequal angles the completeness condition must also be applied to the products of different p components, not only to their squares.

A numerical solution of the three overlap conditions, with no equivalence imposed, reproduces the formula at angles from 92° to 120°; the values are in the numerical output.

**A silicon atom bonded to three oxygens**

Take θ = 110°, D = 0.16 nm and an s–p separation E_s − E_p = −7 eV. These are round, rough values for a threefold silicon in an SiO₂-based film. With cos θ = −0.34202,

f = (1 − 0.68404)/1.34202 = 0.235,
a = 0.34202/1.34202 = 0.255.

The height is h = D√[(1 + 2 cos θ)/3] = 0.16 nm × 0.3245 = 0.052 nm.

The silicon part of the Hamiltonian has energy E_s for s and E_p for each p orbital. The mean energy of the dangling hybrid is therefore

⟨d|H|d⟩ = fE_s + (1 − f)E_p = E_p + f(E_s − E_p),

which lies 0.2354 × 7 eV = 1.65 eV below E_p. To find its dependence on angle, differentiate f with respect to c = cos θ:

df/dc = [2(1 − c) + (1 + 2c)]/(1 − c)² = 3/(1 − c)².

Since dc/dθ = −sin θ,

df/dθ = −3 sin θ/(1 − cos θ)².

At 110° this is −0.0273 per degree. Opening the angle by one degree raises the mean energy by 0.0273 × 7 eV = 0.19 eV, at fixed E_s and E_p. In this directed-hybrid picture a flatter atom has less s character and so a higher dangling energy. In a real atom the orbital energies and the couplings to the neighbours can change with the angle too, so the s share need not follow the formula and may change much less with the angle than f does; a rise of the level on flattening need not come from a loss of s character.

**Why the hybrid is not yet the defect level**

The dangling hybrid is coupled to the bonds by the s–p separation. Taking positive s amplitudes and the positive p lobe of each bond towards its neighbour,

⟨d|H|hᵢ⟩ = √(fa) E_s + √[(1 − f)(1 − a)] cos β E_p.

Orthogonality of d and hᵢ says that √[(1 − f)(1 − a)] cos β = −√(fa). Hence

⟨d|H|hᵢ⟩ = √(fa)(E_s − E_p).

Its magnitude is √(0.2354 × 0.2549) × 7 eV = 1.7 eV, which is not small.

To see the consequence, give each oxygen one sigma orbital of energy E_O. Let its matrix elements be −V_s with silicon s and −V_p with the silicon p orbital along the bond. The matrix element with d is

−V_s√f − V_p√(1 − f) cos β.

Because cos β is negative, the terms cancel when V_p/V_s = √[f/(1 − f)]/|cos β|. From the formula, 1 − f = −3 cos θ/(1 − cos θ), so f/(1 − f) = cos²β/(−cos θ). The condition becomes

V_p/V_s = 1/√(−cos θ).

If this holds and also E_s = E_p, the directed hybrid is an exact eigenstate of this model. At 110° the required ratio is 1.71.

Now choose the rough values E_O − E_p = −9 eV, V_s = 6 eV and V_p = 10 eV. Their ratio, 1.67, nearly meets the first condition, and the direct coupling of d to each oxygen is only about 0.07 eV. The second condition fails by 7 eV. Six electrons fill the three bonding levels, and the seventh occupies the next level. Diagonalization gives that level an s share of 0.38 within its silicon part, instead of 0.235, and an oxygen weight of 0.08. Its energy is 2.09 eV below E_p, instead of 1.65 eV.

The direction of this change can be traced. By symmetry d mixes with the sum of the three bond hybrids, which forms a bonding and an antibonding combination with the oxygens. The silicon-side energy of that sum is E_p + 3a(E_s − E_p), or −5.4 eV from E_p, and its coupling to the matching oxygen sum is about 11.8 eV in magnitude. Neglecting d for the moment, the two combinations lie near −19.1 and +4.8 eV. The antibonding one is closer to d and has the larger silicon part. To first order its admixture dominates; it pushes the level down and adds s amplitude of the same sign as that in d.

When V_s and V_p are both multiplied by 0.8 or 1.2, with all else fixed, the s share becomes 0.48 or 0.33. Stronger bonds move the two combinations away and weaken the mixing. The size of the correction thus depends on the bond parameters, and the directed-hybrid value should be read as a geometric reference.

The planar zero is protected by symmetry, but only for the p_z level. At 120° reflection in the atomic plane reverses p_z but leaves s and the oxygen sigma orbitals unchanged. No Hamiltonian with this mirror plane can mix them; in a film, second neighbours out of the plane can remove the mirror. In the model with V_s = 6 eV and V_p = 10 eV the half-filled level at 120° is this p_z state, and its s share is zero despite the large s–p separation. Symmetry does not decide which level is half filled, however. At 120° silicon s couples to the normalized oxygen sum with strength √3 V_s, and the antibonding combination lies below E_p when 3V_s² < (E_s − E_p)(E_O − E_p), here for V_s below √21 ≈ 4.6 eV. The seventh electron then occupies that combination, whose silicon part is pure s. Even for V_s = 6 eV the share has risen to 0.11 at 119°, where f is 0.02. A planar threefold silicon with oxygen neighbours therefore need not have a pure p dangling level.

**Angles in a real film**

A silicon bonded to three oxygens is a known type of defect in SiO₂. A bond length near 0.16 nm and angles near the tetrahedral value are reasonable for it, and a relative permittivity of 3 is typical of a dense low-k film. The energies used here are rough model parameters. In carbon-containing films a neighbour may be carbon instead of oxygen, which breaks the equality of both angles and couplings.

Differences of a few degrees among the three angles matter little here if their mean is kept. For 114°, 108° and 108°, f is 0.232 instead of 0.235. The reason is that f treats the three angles alike: near equal angles its three first derivatives are equal, and changes that add to zero cancel to first order. A common change is different. If θ has a normal distribution about 110° with a standard deviation of 3°, an assumed width, f has a standard deviation of 0.08. The mean hybrid energy then spreads by 0.08 × 7 eV, or about 0.6 eV. The oxygen model has a smaller slope, 0.12 eV per degree, and a linear estimate gives about 0.4 eV.

Real hybrids may also deviate from the bond lines. In that case the formula applies to the angle between the hybrids, not between the atoms. Tilting all three by 2° towards the dangling lobe lowers f to 0.19, and tilting them away raises it to 0.29.

Charging is a separate matter. A unit charge on a sphere of radius R = 0.2 nm in a continuum of relative permittivity κ = 3 gains the polarization energy

e²/(8πε₀R) · (1 − 1/κ) = 2.4 eV.

A continuum is crude at this radius, but the size shows that a one-electron level cannot be used as a charge transition level. Nor does an energy measured from silicon E_p give a position in the band gap of the film; that needs a common reference for defect and bands.

For the opening decision, and as far as the angle alone is concerned, one fixed energy is adequate for all sites if the common angle varies so little that the resulting shift, here 0.1 to 0.2 eV per degree near 110° (in the oxygen model it runs from about 0.08 at 100° to above 0.3 at 119°), is below the energy resolution sought. A small shift does not by itself show that the orbital stays the same. In the oxygen model with E_s = E_p, one combination of s and p_z remains uncoupled at E_p for every angle, while its s share changes. With a spread of 3° and a target of 0.1 eV, both models require the energy to follow the angle. The reason differs between them. The mean energy of the directed hybrid shifts because its s share changes. The level of the oxygen model is an eigenstate, so to first order its shift comes from the changed couplings to the oxygens and not from the change in the orbital itself. A model that keeps the silicon s and p orbitals together with the sigma orbitals of the neighbours, and lets their couplings follow the bond directions, includes this shift and also the mixing that the directed hybrid leaves out. The slopes found here assume fixed orbital energies and couplings; for a particular film, the spread of angles and the shift per degree should be taken from calculations on its own structures.

Computed results

```
Dangling s fraction: angle (deg), formula, numerical
    92.00  0.8988  0.8988
   100.00  0.5561  0.5561
   105.00  0.3832  0.3832
   109.47  0.2500  0.2500
   110.00  0.2354  0.2354
   115.00  0.1088  0.1088
   120.00  0.0000  0.0000
Smallest half squared residual at 80 deg: 0.0151
Example inputs
  back-bond angle: 110.0 deg
  bond length: 0.16 nm
  Es - Ep: -7.0 eV
Example results from directed hybrids
  cos(theta): -0.34202
  s fraction of each bond hybrid: 0.2549
  s fraction of dangling hybrid: 0.2354
  p fraction of dangling hybrid: 0.7646
  angle beta, bond to lobe: 108.94 deg
  pyramid height: 0.0519 nm
  slope of s fraction: -0.02732 per deg
  slope at the plane: -0.02015 per deg
  mean hybrid energy from Ep: -1.648 eV
  its slope: 0.191 eV/deg
  coupling to each bond hybrid: 1.715 eV
Neglected: mixing in the oxygen model
  Eo - Ep, Vs, Vp: -9.0, 6.0, 10.0 eV
  coupling scale, s share on Si, oxygen weight, level (eV)
  0.8  0.482  0.129  -2.400
  1.0  0.383  0.079  -2.092
  1.2  0.331  0.052  -1.928
  level slope at scale 1: 0.123 eV/deg
  s share at 120 deg, scale 1: 0.0000
Neglected: geometry and charging
  angles 114, 108, 108 deg: s fraction 0.2316
  common-angle spread (standard deviation): 3.0 deg
  mean s fraction: 0.2392, spread: 0.0825
  hybrids bent by 2.0 deg toward / away from lobe: 0.1855 / 0.2928
  charge radius: 0.2 nm, relative permittivity: 3.0
  polarization energy of unit charge: 2.40 eV
```
